\paragraph{The question.}
An equilibrium run of an isotropic model of amorphous silica gives the heat conductivity $\kappa$ from three Cartesian flux components ($l=3$), with assumed values $N=$ 5000 points after resampling and $P=$ 20 cepstral coefficients. How does the estimate of $\ln\kappa$ respond if, separately,
(a) the run is doubled in length;
(b) a second independent run of the original length is averaged in;
(c) one component is used;
(d) the cutoff frequency is halved;
(e) the bias correction is omitted?
Hold $P$ fixed unless stated.

\paragraph{Beside ``periodogram''.}
Let $J$ be a component of the volume-integrated flux, a stationary Gaussian process of zero mean with smooth, positive spectrum $S$. Then
\begin{equation}
S(f)=\int_{-\infty}^{\infty}\langle J(t)J(0)\rangle e^{2\pi i ft}\,dt,\qquad
\kappa=\frac{S(0)}{2Vk_BT^2}.
\end{equation}
Ideal low-pass filtering at $f^*$ and resampling at spacing $\Delta=1/(2f^*)$ leave $N=2f^*t_{\rm run}$ points, with $N$ even. For large $N$,
\begin{equation}
\hat S_k=\frac{\Delta}{lN}\sum_{a=1}^{l}\Bigl|\sum_{j=0}^{N-1} J^a_j e^{2\pi ijk/N}\Bigr|^2=S(f_k)X_k,\qquad X_k\sim\frac{\chi^2_{2l}}{2l},
\end{equation}
independently for $0<k<N/2$, while $\hat S_{N-k}=\hat S_k$.

\paragraph{Beside ``bias''.}
Since $\langle X^s\rangle=\Gamma(l+s)/[\Gamma(l)\,l^s]$, two derivatives of its logarithm at $s=0$ give
\begin{equation}
\langle\ln X\rangle=\psi(l)-\ln l,\qquad \mathrm{var}(\ln X)=\psi'(l).
\end{equation}

\paragraph{Beside ``$4P-2$''.}
Define $C_n=N^{-1}\sum_k\ln\hat S_k\cos(2\pi kn/N)$, with $S$ in a fixed unit, and let the noise-free $C_n$ vanish for $P\le n\le N/2$. Then
\begin{equation}
\hat\kappa=\frac{1}{2Vk_BT^2}\exp\Bigl[C_0+2\sum_{n=1}^{P-1}C_n-\psi(l)+\ln l\Bigr].
\end{equation}
The sum of coefficients weights $\ln\hat S_k$ by $w_k=N^{-1}[1+2\sum_{n=1}^{P-1}\cos(2\pi kn/N)]$. Here $\sum_k w_k=1$ and $\sum_k w_k^2=(2P-1)/N$. Mirrored points share their noise, which doubles the variance:
\begin{equation}
\mathrm{var}(\ln\hat\kappa)=\psi'(l)\,\frac{4P-2}{N}.
\end{equation}
This is the leading order in $1/N$ at fixed $P$ and $l$: the unpaired points $k=0,N/2$ have weights of at most $(2P-1)/N$ and alter the variance at order $N^{-2}$.

\paragraph{Beside ``Akaike''.}
With the $C_n$ treated as independent Gaussians of variance $\psi'(l)/N$, the criterion minimises $[N/\psi'(l)]\sum_{n=P}^{N/2-1}C_n^2+2P$. The variance above is for a given $P$ and omits the scatter of this choice.

\paragraph{Reasoning first.}
(a) $N$ doubles, so the variance halves.
(b) $l$ doubles instead. For integer $m>1$, the multiplication theorem gives
\begin{equation}
\psi'(ml)=\frac1{m^2}\sum_{r=0}^{m-1}\psi'\!\left(l+\frac rm\right)<\frac{\psi'(l)}m,
\end{equation}
because $\psi'$ decreases. The error therefore falls further than in (a).
(c) The same inequality with $m=3$, $l=1$ makes the error grow by more than $\sqrt3$.
(d) $N$ halves, so the error grows by $\sqrt2$. If the criterion also returns $P/2$, the variance ratio is $(4P-4)/(4P-2)$, and the error falls slightly.
(e) The logarithm is concave and $\langle X\rangle=1$, so $\ln\hat\kappa$ shifts down; its variance stays.

\paragraph{Then calculation.}
The initial standard deviation of $\ln\hat\kappa$ is 0.0785.

\begin{tabular}{lll}
Change & Factor & New deviation\\
(a) & 0.707 & 0.0555\\
(b) & 0.678 & 0.0532\\
(c) & 2.04 & 0.160\\
(d), $P$ fixed & 1.41 & 0.111\\
(d), $P$ halved & 0.987 & 0.0775\\
(e) & 1 & 0.0785
\end{tabular}

In (e) the mean of $\ln\hat\kappa$ shifts by −0.176, which a longer run does not remove.